# Orbital Radius of Selenium in Silicon from Its Charge-Level Separation: a program that tests the result

```python
"""Radius of a double-donor orbital from its charge-level separation.

Result under test: U ~ J(a) = (5/8) e^2/(4 pi eps0 eps a), so
a = 5 e^2/(32 pi eps0 eps U), for two electrons in a 1s orbital.
U: difference of second and first ionization energies; a: decay length
of the 1s amplitude; eps: bulk relative permittivity.
The program also tests whether this a is compatible with one-band
effective-mass theory (EMT) in silicon. Lengths: nm; energies: eV.
Silicon parameters are rough typical values. The central well is only
an illustration of a short-range potential, not a model of the Se core.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, trapezoid, cumulative_trapezoid
from scipy.linalg import eigh, eigh_tridiagonal
from scipy.optimize import brentq, minimize_scalar
from pyscf import gto, scf, fci

# Inputs
U = 0.286
eps = 11.7
lattice = 0.543
m_long, m_trans = 0.92, 0.19
gap = 1.1
valley = 0.85
ion_binding = 0.6
temperature = 300.0

coul_vac = sc.e / (4*np.pi*sc.epsilon_0) * 1e9
coul = coul_vac / eps
kin = sc.hbar**2 / (2*sc.m_e*sc.e) * 1e18
bohr = sc.physical_constants["Bohr radius"][0] * 1e9
bond = np.sqrt(3)*lattice/4

# Radius estimate and direct integration over spherical charge shells
a_est = 5*coul/(8*U)


def shell_repulsion(r, radial_density):
    enclosed = cumulative_trapezoid(radial_density, r, initial=0)
    return 2*coul*trapezoid(radial_density*enclosed/r, r)


r = np.linspace(1e-7, 25*a_est, 40001)
u = 2*r*np.exp(-r/a_est)/a_est**1.5
J_shell = shell_repulsion(r, u**2)
assert abs(J_shell/U - 1) < 1e-5
assert abs(a_est - 0.27) < 0.005


# Pair-distance density of two independent 1s electrons
def pair_density(s, a):
    x = 2*s/a
    return (2/a)*x**2*(x**2 + 3*x + 3)*np.exp(-x)/48


pair_norm = quad(pair_density, 0, 40*a_est, args=(a_est,))[0]
pair_inverse = quad(lambda s: pair_density(s, a_est)/s,
                    0, 40*a_est)[0]
assert abs(pair_norm - 1) < 1e-7
assert abs(coul*pair_inverse/J_shell - 1) < 1e-5

# Two-electron Coulomb problem in scaled atomic units (free helium)
mol = gto.M(atom="He 0 0 0", basis="unc-aug-cc-pvqz", verbose=0)
mf = scf.RHF(mol)
mf.conv_tol = 1e-11
E_hf = mf.kernel()
E_ci = fci.FCI(mf).kernel()[0]
ion_levels, ion_orbitals = eigh(mf.get_hcore(), mf.get_ovlp())
eri = mol.intor("int2e")


def orbital_repulsion(c):
    density = np.outer(c, c)
    potential = np.tensordot(eri, density, axes=([2, 3], [0, 1]))
    return np.sum(density*potential)


J_neutral = orbital_repulsion(mf.mo_coeff[:, 0])
J_ion = orbital_repulsion(ion_orbitals[:, 0])
U_hf = E_hf - 2*ion_levels[0]
U_ci = E_ci - 2*ion_levels[0]
assert J_neutral < U_hf < J_ion
assert U_ci < J_ion
assert abs(J_ion - 1.25) < 0.01  # finite Gaussian basis
a_ion = a_est*U_ci/J_ion
a_neutral = a_est*U_ci/J_neutral


# Anisotropic EMT with an ellipsoidal exponential trial function
def ellipsoid(beta):
    A = kin*(2/(3*m_trans) + 1/(3*m_long*beta**2))
    c = np.sqrt(1-beta**2)
    B = coul*np.arcsin(c)/c
    return -B**2/(4*A), 2*A/B


opt = minimize_scalar(lambda b: ellipsoid(b)[0],
                      bounds=(0.1, 0.99), method="bounded",
                      options={"xatol": 1e-10})
E_trial, a_trans = ellipsoid(opt.x)
a_long = opt.x*a_trans
Ryd = -E_trial
a_emt_ion = coul/(4*Ryd)  # same mean inverse radius, Z = 2
J_emt = 5*Ryd/2
U_emt = 2*U_ci*Ryd

# Direct two-dimensional quadrature of the trial energy
node, weight = np.polynomial.legendre.leggauss(240)
rr = (15*a_trans*(node+1)/2)[:, None]
wr = (15*a_trans*weight/2)[:, None]
mu, wm = node[None, :], weight[None, :]
rho2, z2 = rr**2*(1-mu**2), rr**2*mu**2
s = np.sqrt(rho2/a_trans**2 + z2/a_long**2)
measure = wr*wm*rr**2*np.exp(-2*s)
norm = measure.sum()
T_direct = kin*np.sum(measure*(rho2/(m_trans*a_trans**4*s**2)
                              + z2/(m_long*a_long**4*s**2)))/norm
V_direct = -coul*np.sum(measure/rr)/norm
assert abs((T_direct+V_direct)/E_trial - 1) < 1e-6
assert abs(T_direct/Ryd - 1) < 1e-5
assert J_emt < U


# Real-space and momentum-space tests of the envelope
def inside(radius, a):
    y = radius/a
    return 1 - np.exp(-2*y)*(1+2*y+2*y*y)


def momentum_inside(k, a):
    t = k*a
    return 2/np.pi*(np.arctan(t)
                    + t*(3*t**4+8*t**2-3)/(3*(1+t**2)**3))


k_X = (1-valley)*2*np.pi/lattice
core_fraction = inside(bond, a_est)
core_direct = quad(lambda x: 4*x*x*np.exp(-2*x/a_est)/a_est**3,
                   0, bond)[0]
k_grid = np.linspace(0, k_X, 301)
transform = np.array([np.sqrt(2/np.pi)*trapezoid(u*np.sin(k*r), r)
                      for k in k_grid])
k_direct = trapezoid(transform**2, k_grid)
k_fraction = momentum_inside(k_X, a_est)
assert abs(core_fraction-core_direct) < 1e-8
assert abs(k_fraction-k_direct) < 1e-4
m_c = 3/(1/m_long + 2/m_trans)
T_est = kin/(m_c*a_est**2)
assert a_est < lattice and T_est > gap and k_fraction < 0.5

# Resta screening: 32 valence electrons per conventional cubic cell
k_F = (3*np.pi**2*32/lattice**3)**(1/3)
k_TF = np.sqrt(4*k_F/(np.pi*bohr))
kR = brentq(lambda x: np.sinh(x)/x-eps, 1, 10)
R_screen = kR/k_TF


def local_J(a):
    def near(x):
        w = (np.sinh(k_TF*(R_screen-x))/(x*np.sinh(kR))
             + 1/(eps*R_screen))
        return pair_density(x, a)*w
    first = quad(near, 0, R_screen)[0]
    second = quad(lambda x: pair_density(x, a)/(eps*x),
                  R_screen, R_screen+40*a)[0]
    return coul_vac*(first+second)


def inverse_eps(q):
    return ((k_TF**2*np.sinc(q*R_screen/np.pi)/eps+q*q)
            / (k_TF**2+q*q))


J_local = local_J(a_est)
J_q = 2*coul_vac/np.pi*quad(
    lambda q: inverse_eps(q)/(1+(q*a_est/2)**2)**4,
    0, 40/a_est, limit=300)[0]
assert abs(J_local/J_q-1) < 1e-5
a_local = brentq(lambda a: local_J(a)-U, 0.1, 2)
T_local = kin/(m_c*a_local**2)
assert a_est < a_local < lattice

# Radial one-band model with a short-range central well, Z = 2
m_iso = 4*kin*Ryd/coul**2
dr = 0.005
grid = dr*np.arange(1, 4001)
hop = kin/(m_iso*dr**2)


def radial_state(l, depth):
    diagonal = (2*hop + l*(l+1)*kin/(m_iso*grid**2)
                - 2*coul/grid - depth*(grid < bond))
    val, vec = eigh_tridiagonal(
        diagonal, -hop*np.ones(len(grid)-1),
        select="i", select_range=(0, 0))
    return val[0], vec[:, 0]/np.sqrt(dr)


E_s0, _ = radial_state(0, 0)
E_p0, _ = radial_state(1, 0)
depth = brentq(lambda v: radial_state(0, v)[0]+ion_binding, 0, 20)
E_s, u_s = radial_state(0, depth)
E_p, _ = radial_state(1, depth)
assert abs(E_s0/(-4*Ryd)-1) < 0.005  # radial grid error
assert abs(E_p0/(-Ryd)-1) < 0.005
assert abs(E_p/E_p0-1) < 0.02
J_well = shell_repulsion(grid, u_s**2)
a_well_equiv = 5*coul/(8*J_well)
mean_r_well = trapezoid(grid*u_s**2, grid)
kT = sc.k*temperature/sc.e


def show(label, value, unit="", digits=3):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


show("Input level separation", 1000*U, "meV", 0)
show("Input bulk relative permittivity", eps, "", 1)
show("Input lattice constant", lattice, "nm")
show("Input longitudinal mass / electron mass", m_long, "", 2)
show("Input transverse mass / electron mass", m_trans, "", 2)
show("Input gap, rough", gap, "eV", 1)
show("Input valley position / Gamma-X distance", valley, "", 2)
show("Input ion binding for well, rough", ion_binding, "eV", 1)
show("Screened Coulomb constant", coul, "eV nm", 5)
show("Estimated radius parameter a", a_est, "nm", 4)
show("Estimated radius parameter a", a_est*10, "angstrom", 2)
show("Mean 1s radius", 1.5*a_est, "nm")
show("Repulsion by shell integration", 1000*J_shell, "meV", 2)
show("Silicon bond length", bond, "nm")
show("Radius / lattice constant", a_est/lattice)
show("Helium U, Hartree-Fock", U_hf, "Hartree", 4)
show("Helium U, full CI in basis", U_ci, "Hartree", 4)
show("Helium neutral-orbital repulsion", J_neutral, "Hartree", 4)
show("Helium ion-orbital repulsion", J_ion, "Hartree", 4)
show("Ion radius with Coulomb relaxation", a_ion, "nm")
show("Neutral radius with Coulomb relaxation", a_neutral, "nm")
show("EMT single-donor binding R", 1000*Ryd, "meV", 2)
show("EMT Z=1 transverse radius", a_trans, "nm")
show("EMT Z=1 longitudinal radius", a_long, "nm")
show("EMT Z=2 equivalent radius", a_emt_ion, "nm")
show("EMT Z=2 ion binding", 4000*Ryd, "meV", 1)
show("EMT frozen repulsion", 1000*J_emt, "meV", 1)
show("EMT U with isotropic CI ratio", 1000*U_emt, "meV", 1)
show("Input U / EMT frozen repulsion", U/J_emt, "", 2)
show("Probability inside bond-length sphere", 100*core_fraction, "%", 1)
show("Same at EMT Z=2 radius", 100*inside(bond, a_emt_ion), "%", 1)
show("Conductivity mass / electron mass", m_c)
show("One-band kinetic energy at a", T_est, "eV", 2)
show("Valley-to-X distance", k_X, "1/nm", 3)
show("Inverse estimated radius", 1/a_est, "1/nm", 3)
show("Envelope probability inside valley-to-X", 100*k_fraction, "%", 1)
show("Same at EMT Z=2 radius",
     100*momentum_inside(k_X, a_emt_ion), "%", 1)
show("Resta Thomas-Fermi wavevector", k_TF, "1/nm", 2)
show("Resta screening radius", R_screen, "nm")
show("Locally screened repulsion at a", 1000*J_local, "meV", 1)
show("Radius with Resta screening", a_local, "nm")
show("One-band kinetic energy at Resta radius", T_local, "eV", 2)
show("Isotropic mass in well model / electron mass", m_iso)
show("Fitted central-well depth on this coarse grid", depth, "eV", 2)
show("1s binding without well", -1000*E_s0, "meV", 1)
show("1s binding with well", -1000*E_s, "meV", 1)
show("2p binding without well", -1000*E_p0, "meV", 3)
show("2p binding with well", -1000*E_p, "meV", 3)
show("Well-orbital bulk-screened repulsion", 1000*J_well, "meV", 1)
show("Well-orbital equivalent 1s radius", a_well_equiv, "nm")
show("Well-orbital mean radius", mean_r_well, "nm")
show("Thermal energy at 300 K", 1000*kT, "meV", 1)
show("Radius if U is larger by that energy", a_est*U/(U+kT), "nm")
show("Radius if U is smaller by that energy", a_est*U/(U-kT), "nm")
print("all good")
```

Output:

```
Input level separation: 286 meV
Input bulk relative permittivity: 11.7
Input lattice constant: 0.543 nm
Input longitudinal mass / electron mass: 0.92
Input transverse mass / electron mass: 0.19
Input gap, rough: 1.1 eV
Input valley position / Gamma-X distance: 0.85
Input ion binding for well, rough: 0.6 eV
Screened Coulomb constant: 0.12307 eV nm
Estimated radius parameter a: 0.2690 nm
Estimated radius parameter a: 2.69 angstrom
Mean 1s radius: 0.403 nm
Repulsion by shell integration: 286.00 meV
Silicon bond length: 0.235 nm
Radius / lattice constant: 0.495
Helium U, Hartree-Fock: 1.1382 Hartree
Helium U, full CI in basis: 1.0970 Hartree
Helium neutral-orbital repulsion: 1.0257 Hartree
Helium ion-orbital repulsion: 1.2497 Hartree
Ion radius with Coulomb relaxation: 0.236 nm
Neutral radius with Coulomb relaxation: 0.288 nm
EMT single-donor binding R: 29.61 meV
EMT Z=1 transverse radius: 2.436 nm
EMT Z=1 longitudinal radius: 1.397 nm
EMT Z=2 equivalent radius: 1.039 nm
EMT Z=2 ion binding: 118.4 meV
EMT frozen repulsion: 74.0 meV
EMT U with isotropic CI ratio: 65.0 meV
Input U / EMT frozen repulsion: 3.86
Probability inside bond-length sphere: 25.6 %
Same at EMT Z=2 radius: 1.1 %
Conductivity mass / electron mass: 0.258
One-band kinetic energy at a: 2.04 eV
Valley-to-X distance: 1.736 1/nm
Inverse estimated radius: 3.718 1/nm
Envelope probability inside valley-to-X: 21.7 %
Same at EMT Z=2 radius: 95.0 %
Resta Thomas-Fermi wavevector: 20.86 1/nm
Resta screening radius: 0.225 nm
Locally screened repulsion at a: 334.6 meV
Radius with Resta screening: 0.305 nm
One-band kinetic energy at Resta radius: 1.59 eV
Isotropic mass in well model / electron mass: 0.298
Fitted central-well depth on this coarse grid: 5.32 eV
1s binding without well: 118.4 meV
1s binding with well: 600.0 meV
2p binding without well: 29.605 meV
2p binding with well: 29.635 meV
Well-orbital bulk-screened repulsion: 270.4 meV
Well-orbital equivalent 1s radius: 0.285 nm
Well-orbital mean radius: 0.445 nm
Thermal energy at 300 K: 25.9 meV
Radius if U is larger by that energy: 0.247 nm
Radius if U is smaller by that energy: 0.296 nm
all good
```
